# Comments on the Wiener and Hashin–Shtrikman bounds

**Conventions.** A cubic cell in $d\ge 2$ dimensions repeats periodically, and $\langle\cdot\rangle$ is the volume average over it. The local conductivity $\sigma(x)$ is a scalar, equal to $s_1$ on a volume fraction $f_1$ and to $s_2$ on $f_2=1-f_1$, with $0<s_1<s_2$ and $0<f_1<1$. Write $\delta=s_2-s_1$ and $m=\langle\sigma\rangle=f_1s_1+f_2s_2$. The steady field is $e=E+\nabla\varphi$ with periodic $\varphi$ and $\langle e\rangle=E$. The current density $j=\sigma e$ has $\nabla\cdot j=0$. Potential and normal current are continuous at phase boundaries. The effective tensor $S$ is defined by $\langle j\rangle=SE$. The mixture is called isotropic if $S=\sigma_e I$, with $I$ the unit tensor.

The claims to be built are

$$\langle 1/\sigma\rangle^{-1}\le\sigma_e\le\langle\sigma\rangle ,$$

and, for an isotropic mixture, $L\le\sigma_e\le U$ with

$$L=s_1+\frac{f_2}{\dfrac1{s_2-s_1}+\dfrac{f_1}{d\,s_1}},\qquad U=s_2+\frac{f_1}{\dfrac1{s_1-s_2}+\dfrac{f_2}{d\,s_2}} .$$

## Comment 1, on "the effective conductivity minimises the dissipation"

**Problem.** Show that $S$ is symmetric and positive definite, and that

$$E\cdot SE=\min_{\varphi}\langle\sigma|E+\nabla\varphi|^2\rangle,\qquad J\cdot S^{-1}J=\min_{j'}\langle|j'|^2/\sigma\rangle ,$$

where $j'$ runs over periodic divergence-free fields with mean $J$.

**Solution.** The missing step is an orthogonality. For periodic $\psi$ and periodic divergence-free $q$, integration by parts gives $\langle q\cdot\nabla\psi\rangle=0$, because contributions from opposite cell faces cancel.

Let $e$ and $\tilde e$ be the true fields for means $E$ and $\tilde E$. Then $\tilde E\cdot SE=\langle\tilde e\cdot j\rangle=\langle\sigma\,\tilde e\cdot e\rangle$. This is symmetric in the two fields, so $S$ is symmetric. With $\tilde e=e$ it gives $E\cdot SE=\langle\sigma|e|^2\rangle\ge s_1\langle|e|^2\rangle\ge s_1|E|^2$, so $S$ is positive definite.

A trial field with the same mean is $e+\nabla\psi$. Its dissipation is

$$\langle\sigma|e|^2\rangle+2\langle j\cdot\nabla\psi\rangle+\langle\sigma|\nabla\psi|^2\rangle .$$

The middle term vanishes and the last is not negative, which proves the first principle.

For the second, choose $E=S^{-1}J$, so that the true current has mean $J$, and try $j+q$ with $\nabla\cdot q=0$ and $\langle q\rangle=0$. The cross term is $2\langle e\cdot q\rangle=2E\cdot\langle q\rangle+2\langle\nabla\varphi\cdot q\rangle=0$. The minimum is $\langle e\cdot j\rangle=E\cdot J=J\cdot S^{-1}J$.

## Comment 2, on "constant trial fields give the Wiener bounds"

**Problem.** Derive the Wiener bounds without assuming isotropy, and find a mixture that attains both.

**Solution.** Insert $\nabla\varphi=0$ in the first principle and $j'=J$ in the second:

$$E\cdot SE\le\langle\sigma\rangle|E|^2,\qquad J\cdot S^{-1}J\le\langle1/\sigma\rangle|J|^2 .$$

Take $E$ and $J$ along an eigenvector of $S$ with eigenvalue $\lambda$. The two lines become $\lambda\le\langle\sigma\rangle$ and $1/\lambda\le\langle1/\sigma\rangle$. In an anisotropic mixture the Wiener bounds therefore hold for each eigenvalue.

Flat parallel layers attain them. Along the layers a uniform $e$ solves the field equations, and $\lambda=\langle\sigma\rangle$. Across the layers a uniform $j$ solves them, and $\lambda=\langle1/\sigma\rangle^{-1}$. One structure thus reaches both ends, in different directions.

## Comment 3, on "introduce a polarisation and compare with a uniform medium"

**Problem.** Let $\chi$ be 1 in phase 2 and 0 in phase 1, with Fourier coefficients $\chi_k$, and let $\hat k=k/|k|$. Show that for every constant vector $P$

$$E\cdot SE\ \ge\ s_1|E|^2+2f_2P\cdot E-\frac{f_2|P|^2}{\delta}-\frac1{s_1}\sum_{k\ne0}|\chi_k|^2(\hat k\cdot P)^2 .$$

**Solution.** In phase 2 the square $\delta|e-P/\delta|^2\ge0$ gives $\delta|e|^2\ge2P\cdot e-|P|^2/\delta$. In phase 1 the excess $\sigma-s_1$ is zero and so is the polarisation $\chi P$, so no division by zero occurs. Hence for every trial field $e=E+\nabla\varphi$

$$\langle\sigma|e|^2\rangle\ge s_1\langle|e|^2\rangle+2\langle\chi P\cdot e\rangle-f_2|P|^2/\delta .$$

An inequality that holds for every $\varphi$ also holds between the minima over $\varphi$. On the left the minimum is $E\cdot SE$. On the right the part that depends on $\varphi$ is $\langle s_1|\nabla\varphi|^2+2\chi P\cdot\nabla\varphi\rangle$. With $w_k=i|k|\varphi_k$ it equals

$$\sum_{k\ne0}\Big[s_1\Big|w_k+\frac{\chi_k\,\hat k\cdot P}{s_1}\Big|^2-\frac{|\chi_k|^2(\hat k\cdot P)^2}{s_1}\Big].$$

The choice $w_k=-\chi_k\,\hat k\cdot P/s_1$ removes the squares. It satisfies $\varphi_{-k}=\varphi_k^*$, so the minimising potential is real. The remaining terms are those claimed.

## Comment 4, on "by isotropy the sum gives a factor $1/d$"

**Problem.** Obtain $L$ and $U$ from isotropy of $S$ alone, without assuming that the geometry is statistically isotropic.

**Solution.** Parseval's theorem gives $\sum_k|\chi_k|^2=\langle\chi^2\rangle=f_2$. The term $k=0$ is $f_2^2$, so

$$\sum_{k\neq0}|\chi_k|^2=f_2-f_2^2=f_1f_2 .$$

Now let $E$ run through $d$ orthonormal vectors $n_a$, with $P=p\,n_a$ each time, and add the $d$ inequalities of Comment 3. Since $\sum_a(\hat k\cdot n_a)^2=1$ for every $k$, the directions drop out. After division by $d$,

$$\frac{\operatorname{tr}S}{d}\ge s_1+f_2\left[2p-p^2\left(\frac1\delta+\frac{f_1}{d\,s_1}\right)\right].$$

The right side is largest at $p=\left(1/\delta+f_1/(d\,s_1)\right)^{-1}$, where it equals $L$. For $S=\sigma_eI$ the left side is $\sigma_e$. The factor $1/d$ comes from the trace.

For the upper bound compare with $s_2$ and put the polarisation in phase 1. There $\sigma-s_2=-\delta$, and $\delta|e+P/\delta|^2\ge0$ gives $-\delta|e|^2\le2P\cdot e+|P|^2/\delta$. The inequality is reversed, and it again passes to the minima over $\varphi$. The indicator of phase 1 is $1-\chi$, so its coefficients with $k\ne0$ have the same moduli $|\chi_k|$. The same sum over directions yields

$$\frac{\operatorname{tr}S}{d}\le s_2+f_1\left[2p+p^2\left(\frac1\delta-\frac{f_2}{d\,s_2}\right)\right].$$

The factor of $p^2$ is positive because $d\,s_2>s_2>\delta>f_2\delta$. The minimum lies at $p=-\left(1/\delta-f_2/(d\,s_2)\right)^{-1}$ and equals $U$.

## Comment 5, on "a coated sphere can be made invisible"

**Problem.** A ball of conductivity $s_c$ and radius $a$ has a concentric coating of conductivity $s_s\ne s_c$ and outer radius $b$. Find the conductivity $s_*$ of a surrounding medium whose uniform field is undisturbed.

**Solution.** Let the outer field be a unit vector along $x_1$. The functions $x_1$ and $x_1/r^d$ are harmonic for $r>0$. Write the potential, with the sign convention $e=\nabla u$, as

$$u=Ax_1\ (r<a),\qquad u=x_1\left(B+Cr^{-d}\right)\ (a<r<b),\qquad u=x_1\ (r>b).$$

Set $g=(a/b)^d$, the volume fraction of the core, and $t=C/b^d$, so that $C/a^d=t/g$. Continuity of $u$ and of $\sigma\,\partial u/\partial r$ requires

$$A=B+\frac tg,\quad s_cA=s_s\left[B-(d-1)\frac tg\right],\quad B+t=1,\quad s_*=s_s\left[B-(d-1)t\right].$$

The third equation turns the fourth into $s_*=s_s(1-d\,t)$. Eliminating $A$ and $B$ from the first three gives

$$t=-\frac{g(s_c-s_s)}{d\,s_s+(1-g)(s_c-s_s)},$$

and therefore

$$s_*=s_s+\frac{g}{\dfrac1{s_c-s_s}+\dfrac{1-g}{d\,s_s}} .$$

A core of phase 2 with $g=f_2$ in a coating of phase 1 gives $s_*=L$. A core of phase 1 with $g=f_1$ in a coating of phase 2 gives $s_*=U$.

## Comment 6, on "now fill space with coated spheres of all sizes"

**Problem.** Finitely many balls leave gaps. Show that filling the gaps with one of the two phases does no harm in the limit.

**Solution.** By the Vitali covering theorem, finitely many disjoint balls can cover the cell up to a volume fraction $\varepsilon$ as small as desired. Give each ball the same ratio $a/b$, and first fill the gaps with the medium $s_*$. The ball solutions, shifted by constants, fit together to a field $e_0$ that equals $E$ in the gaps.

Its potential differs from that of the uniform field inside the balls alone, so $\langle e_0\rangle=E$. The mean current over a ball follows from the normal current on its surface, which is that of the uniform current $s_*E$. Hence $j_0$ has mean $J=s_*E$, and $\langle e_0\cdot j_0\rangle=s_*|E|^2=|J|^2/s_*$.

Now replace $s_*$ in the gaps by $s'$, which is $s_1$ or $s_2$. The old fields are admissible trial fields for the new mixture. By Comment 1 each eigenvalue $\lambda$ of its effective tensor obeys

$$\left[\frac1{s_*}+\varepsilon\left(\frac1{s'}-\frac1{s_*}\right)\right]^{-1}\le\lambda\le s_*+\varepsilon(s'-s_*).$$

Both sides tend to $s_*$ as $\varepsilon\to0$, and the core fraction $(1-\varepsilon)g$ tends to $g$. Coated balls therefore attain $L$ and $U$ in this limit, and neither bound can be improved if $d$, $s_1$, $s_2$ and $f_2$ are the sole data.

## Comment 7, on "for weak contrast the bounds coincide to second order"

**Problem.** Put all four bounds in one form, find the distance $U-L$, and expand for small $\delta$ at fixed $m$ and $f_2$.

**Solution.** Let $\tilde s=f_2s_1+f_1s_2$, the mean with exchanged fractions, and define

$$F(y)=m-\frac{f_1f_2\delta^2}{\tilde s+y},$$

which increases with $y\ge0$. Bringing each bound to a common denominator gives

| Bound | $y$ |
|---|---|
| lower Wiener | $0$ |
| $L$ | $(d-1)s_1$ |
| $U$ | $(d-1)s_2$ |
| upper Wiener | $y\to\infty$ |

The order of the entries proves that $L$ and $U$ lie strictly between the Wiener bounds. Since $\tilde s=s_1+f_1\delta=s_2-f_2\delta$, subtraction gives

$$U-L=\frac{(d-1)f_1f_2\,\delta^3}{(d\,s_1+f_1\delta)(d\,s_2-f_2\delta)} .$$

The distance is of third order. Insert $s_1=m-f_2\delta$ and $s_2=m+f_1\delta$ in the denominators:

$$L=m-\frac{f_1f_2\delta^2}{d\,m+(f_1-d f_2)\delta},\qquad U=m-\frac{f_1f_2\delta^2}{d\,m+(d f_1-f_2)\delta}.$$

Every isotropic mixture lies between them, so

$$\sigma_e=m-\frac{f_1f_2\delta^2}{d\,m}+O(\delta^3),$$

whatever the shape of the phases. Geometry enters at third order, where the coefficient of $\delta^3$ is $f_1f_2(f_1-d f_2)/(d^2m^2)$ for $L$ and $f_1f_2(d f_1-f_2)/(d^2m^2)$ for $U$.

The truncated formula need not respect the bounds. Comparing its denominator $d\,m$ with the two above shows that it lies between $L$ and $U$ when $f_1-d f_2\le0\le d f_1-f_2$, that is, when both fractions are at least $1/(d+1)$.

## Comment 8, on "apply the bounds to a two-phase metal"

**Problem.** A model wiring metal consists of two metallic phases with assumed conductivities $s_1=9.00$ MS/m and $s_2=11.0$ MS/m, where 1 MS/m is $10^6$ S/m. The phases are mixed isotropically in three dimensions, and each obeys the local law $j=\sigma e$.

(a) Bound $\sigma_e$ for $f_2=0.4$ and compare with the second-order formula.

(b) Another sample of the same metal, with unknown $f_2$, has $\sigma_e=9.90$ MS/m. Bound its $f_2$.

**Solution.** (a) With $d=3$, the formulas above give

| Quantity | Value in MS/m |
|---|---|
| lower Wiener bound | 9.70588 |
| $L$ | 9.76596 |
| $m-f_1f_2\delta^2/(3m)$ | 9.76735 |
| $U$ | 9.77019 |
| upper Wiener bound $m$ | 9.80000 |

Both fractions exceed $1/4$, so the second-order value lies between $L$ and $U$, as Comment 7 requires. The Wiener interval is 22.3 times as wide as the interval from $L$ to $U$.

(b) The expression for $L$ can be solved for the fraction. From $L-s_1=d\,s_1f_2\delta/(d\,s_1+f_1\delta)$ follows

$$\frac{L-s_1}{L+(d-1)s_1}=f_2\,\frac{s_2-s_1}{s_2+(d-1)s_1} .$$

The left side increases with $L$, so $L\le\sigma_e$ is equivalent to

$$f_2\le\frac{(\sigma_e-s_1)\,[s_2+(d-1)s_1]}{[\sigma_e+(d-1)s_1]\,(s_2-s_1)} .$$

Exchanging the phases turns $L$ into $U$, and $\sigma_e\le U$ becomes

$$f_1\le\frac{(s_2-\sigma_e)\,[s_1+(d-1)s_2]}{[\sigma_e+(d-1)s_2]\,(s_2-s_1)} .$$

For the sample these give $0.4655\le f_2\le0.4677$. The Wiener bounds, solved in the same way, give

$$\frac{\sigma_e-s_1}{s_2-s_1}\le f_2\le\frac{1/s_1-1/\sigma_e}{1/s_1-1/s_2},$$

which is the wider interval from 0.4500 to 0.5000. In this model, knowing that the mixture is isotropic narrows the phase fraction without any knowledge of the grain shapes.